# The effective-mass donor in 4H-SiC and the two nitrogen levels

## Problem

The conduction band of 4H-SiC has three equivalent minima, at the M points. In one of them an electron has masses $m_1=0.58$ and $m_2=0.31$ in the basal plane and $m_3=0.33$ along the c axis, in units of the free-electron mass $m_0$. Take the static relative permittivity as $\varepsilon=9.8$.

(a) Find a variational binding energy for an electron bound to a singly charged donor.

(b) Nitrogen has one level on the hexagonal site and another on the cubic site, roughly 60 and 120 meV below the conduction band. What does the result of (a) say about each?

Binding energies are counted positive from the band edge. The permittivities, the nitrogen levels and the other material parameters below are rough typical values.

## A tempting solution

Replace the three masses by their geometric mean, $(m_1m_2m_3)^{1/3}=0.390$, and use the hydrogen formula with the Rydberg energy of 13 606 meV:

$$E_B=\frac{13\,606\times0.390}{9.8^2}\ \text{meV}=55.25\ \text{meV}.$$

This is close to the hexagonal level. The cubic donor binds its electron by about as much as an optical phonon energy, roughly 120 meV, so one may argue that the lattice cannot follow the electron. The high-frequency permittivity, about 6.6, then replaces 9.8:

$$E_B=55.25\left(\frac{9.8}{6.6}\right)^2\text{meV}\approx122\ \text{meV}.$$

Both levels seem to be explained.

## Where it fails

The first number is not variational. A variational energy is the expectation value of the actual Hamiltonian in some trial state, so it can never give more binding than the ground state has. The geometric mean was put into a different, isotropic Hamiltonian. Its 55.25 meV will turn out to exceed the converged binding of the anisotropic model by 0.6 meV. The geometric mean belongs to the density of states, where it appears below.

The second number has a deeper fault. The permittivity was chosen after looking at the level to be explained. Masses and permittivity belong to the host crystal, and nothing in the equation says which site the nitrogen atom occupies. The same substitution would put the hexagonal donor at 122 meV too.

Nor is 6.6 justified as a limit. When binding and phonon energies are similar, the lattice is neither rigid nor able to follow instantly. A proper binding energy must also include the lattice energy of the donor ion and of the free electron, which the substitution omits.

## Right solution: the trial energy

In atomic units (lengths in Bohr radii $a_0$, energies in hartrees) the one-valley effective-mass Hamiltonian is

$$H=-\frac12\sum_i\frac{1}{m_i}\frac{\partial^2}{\partial x_i^2}-\frac{1}{\varepsilon r}.$$

It assumes parabolic bands, an envelope that varies slowly over the crystal period, and a Coulomb potential right down to the donor. Take the envelope

$$F=\frac{e^{-\rho}}{\sqrt{\pi a_1a_2a_3}},\qquad \rho^2=\sum_i\frac{x_i^2}{a_i^2},$$

with three adjustable radii. Put $x_i=a_i\rho_i$, so that $d^3x=a_1a_2a_3\,d^3\rho$. The norm is

$$\int F^2d^3x=\frac1\pi\,4\pi\int_0^\infty\rho^2e^{-2\rho}d\rho=4\cdot\frac{2!}{2^3}=1.$$

**Kinetic energy.** Integration by parts turns $-F\,\partial_i^2F$ into $(\partial_iF)^2$. The surface term vanishes at infinity, and also on a small sphere around the cusp, where the gradient is finite and the area goes to zero. Since $\partial_iF=-(\rho_i/a_i\rho)F$,

$$T=\sum_i\frac{1}{2m_ia_i^2}\left\langle\frac{\rho_i^2}{\rho^2}\right\rangle=\sum_i\frac{1}{6m_ia_i^2}.$$

The average is $1/3$ because $F^2$ is spherical in the stretched coordinates.

**Potential energy.** Let $n_i=\rho_i/\rho$ and $q=\sum_ia_i^2n_i^2$, so that $r=\rho\sqrt q$. The radial integral $\int_0^\infty\rho e^{-2\rho}d\rho=1/4$ leaves an angular average:

$$\left\langle\frac1r\right\rangle=\frac{1}{4\pi}\int\frac{d\Omega}{\sqrt q}\equiv J.$$

To evaluate it, consider the auxiliary integral

$$I=\int\frac{e^{-v^2}\,d^3v}{\sqrt{\sum_ia_i^2v_i^2}}.$$

In spherical coordinates it equals $\int_0^\infty ve^{-v^2}dv\times4\pi J=2\pi J$. It can also be done in Cartesian coordinates with $Q^{-1/2}=(2/\sqrt\pi)\int_0^\infty e^{-s^2Q}ds$:

$$I=\frac{2}{\sqrt\pi}\int_0^\infty ds\prod_i\sqrt{\frac{\pi}{1+s^2a_i^2}}
=2\pi\int_0^\infty\frac{ds}{\prod_i\sqrt{1+s^2a_i^2}}.$$

Equate the two forms and set $s=t^{-1/2}$. Then $|ds|=\tfrac12t^{-3/2}dt$, and the three factors $\sqrt{(t+a_i^2)/t}$ supply $t^{3/2}$ in the numerator. The powers of $t$ cancel:

$$J=\frac12\int_0^\infty\frac{dt}{\sqrt{(t+a_1^2)(t+a_2^2)(t+a_3^2)}}\equiv R_F(a_1^2,a_2^2,a_3^2),$$

which is Carlson's elliptic integral. For equal radii it gives $1/a$, as it must. The energy to minimize is

$$E=\sum_i\frac{1}{6m_ia_i^2}-\frac1\varepsilon R_F(a_1^2,a_2^2,a_3^2).$$

## First bound: equal radii

Define the harmonic mean mass by $3/m_h=\sum_i1/m_i$. With $a_i=a$,

$$E=\frac{1}{2m_ha^2}-\frac{1}{\varepsilon a},\qquad
\frac{dE}{da}=-\frac{1}{m_ha^3}+\frac{1}{\varepsilon a^2}=0,$$

so $a=\varepsilon/m_h$ and $E_B=-E=m_h/(2\varepsilon^2)$. The numbers are

$$m_h=\frac{3}{1.724+3.226+3.030}=0.3759,\qquad
E_B=\frac{13\,606\times0.3759}{96.04}\ \text{meV}\approx53.3\ \text{meV},$$

with $a=1.38$ nm. This is a genuine lower bound on the binding energy of the model. The inverse masses enter the kinetic energy linearly, and a spherical envelope weights the three directions equally. That is why the harmonic mean appears.

## Better bound: three radii

Let $K_i=\int_0^\infty dt\,\big[(t+a_i^2)\prod_j\sqrt{t+a_j^2}\,\big]^{-1}$. Differentiating under the integral gives $\partial R_F/\partial a_i=-a_iK_i/2$, so $\partial E/\partial a_i=0$ becomes

$$-\frac{1}{3m_ia_i^3}+\frac{a_iK_i}{2\varepsilon}=0
\quad\Longrightarrow\quad \frac1{m_i}=\frac{3}{2\varepsilon}\,a_i^4K_i.$$

The right side contains $a_i^4/(t+a_i^2)$, which grows with $a_i$, times factors common to all three directions. A lighter mass therefore goes with a longer radius. Numerical minimization gives

$$a_1=1.163\ \text{nm},\quad a_2=1.453\ \text{nm},\quad a_3=1.421\ \text{nm},$$

in the expected order. With $\hbar^2/m_0=76.20$ meV nm², the kinetic energy is

$$T=\frac{76.20}{6}\left(\frac{1}{0.58\times1.163^2}+\frac{1}{0.31\times1.453^2}+\frac{1}{0.33\times1.421^2}\right)\text{meV},$$

or $16.2+19.4+19.1\approx54.6$ meV within the rounding. The mean inverse distance is 0.7437 nm⁻¹, and $e^2/4\pi\epsilon_0=1440$ meV nm, so

$$V=-\frac{1440\times0.7437}{9.8}\ \text{meV}=-109.3\ \text{meV}.$$

The variational binding energy is

$$E_B=54.6\ \text{meV}=0.0546\ \text{eV}.$$

The relation $E=-T$ follows from scaling. Multiplying all radii by $\lambda$ gives $E(\lambda)=T/\lambda^2+V/\lambda$. Its derivative vanishes at $\lambda=-2T/V$. At the optimum $\lambda=1$, hence $V=-2T$ and $E=-T$.

An independent calculation shows how tight the bound is. With $u_i=\sqrt{m_i}\,x_i$ and $n_i=u_i/u$ the Hamiltonian becomes

$$H=-\frac12\nabla_u^2-\frac{1}{\varepsilon u\sqrt{\sum_in_i^2/m_i}}.$$

The kinetic energy is now isotropic, and the anisotropy sits in an angular factor. Diagonalization with 12 radial Laguerre functions and even spherical harmonics up to $l=8$ gives 54.649 meV. With 10 radial functions and $l\le6$ the printed digits are the same. The trial function falls short of this by 0.01 meV, or 0.02% of the diagonalized binding. These digits measure the quality of the solution, not the accuracy of the model for SiC.

## Comparison with nitrogen

The hexagonal level is about 5 meV deeper than the variational result, a ratio of 1.10. The cubic level is about 65 meV deeper, a ratio of 2.20. The trial function is not to blame, since its error is only 0.01 meV.

Could different host parameters help? Multiply all masses by $s$ and write $x_i=(\varepsilon/s)y_i$. Both terms of $H$ then carry the factor $s/\varepsilon^2$, so $E_B\propto s/\varepsilon^2$. Reaching 120 meV needs $s=2.20$ at fixed permittivity, or $\varepsilon=6.61$ at fixed masses. The second value nearly equals the rough high-frequency permittivity, which is what makes the tempting solution look convincing. Either change would still move both sites together.

What the model lacks is the central cell, the region near the nitrogen atom where the potential is not a screened Coulomb potential and where the neighbourhoods of the two sites differ. Its short-range part also couples the three valleys. Let it shift each valley by $-U$ and couple each pair by $-D$; threefold site symmetry makes the couplings equal. In the valley basis,

$$M=-\begin{pmatrix}U&D&D\\D&U&D\\D&D&U\end{pmatrix}.$$

Acting on $(1,1,1)$, it gives the eigenvalue $-U-2D$. On any vector whose components sum to zero, the other two components sum to minus the first, so the eigenvalue is $-U+D$, twice. For $D>0$ the singlet is lowest. One ground level constrains the combination $U+2D$ and cannot separate $U$ from $D$. For the cubic site even this first-order reading fails, because the shift exceeds the unperturbed binding.

### Can a short-range attraction do it?

Take an isotropic model with mass 0.3858, chosen to reproduce $E_0=54.65$ meV, and add a well of depth $W$ within 0.19 nm, roughly a Si–C bond length. It represents the total short-range attraction felt by the valley singlet. Measure length in $\varepsilon a_0/0.3858$ and energy in $2E_0$. For $u=rF$,

$$-\frac12u''-\frac ur-w\,\theta(R-r)\,u=-\frac{E_B}{2E_0}u,\qquad w=\frac{W}{2E_0},$$

where $R$ is the scaled well radius and $\theta$ is one inside the well and zero outside. Outside, the decaying solution is the Whittaker function $W_{\nu,1/2}(2r/\nu)$ with $\nu=\sqrt{E_0/E_B}$. Inside, the regular solution is the Coulomb function $F_0(-1/k,kr)$ with $k^2=2w-E_B/E_0$. Equality of $u'/u$ at the edge fixes the depth:

- 60 meV requires $W=1.29$ eV.
- 120 meV requires $W=4.40$ eV.

A finite-difference diagonalization with these depths returns both levels within 1%.

Neither well would bind the electron without the Coulomb tail. At the threshold of binding, $u=\sin kr$ inside must join a constant outside, so $kR=\pi/2$. In ordinary units this needs

$$W=\frac{\pi^2}{8}\,\frac{76.20}{0.3858\times0.19^2}\ \text{meV}\approx6.8\ \text{eV}.$$

The response is also far from linear: the depth grows by a factor of 3.4, while the shift from $E_0$ grows by about 12. A central-cell attraction of a few electronvolts is thus sufficient to produce the cubic level in this model. The depths depend strongly on the chosen radius: the 120 meV level requires about 7.3 eV for a radius of 0.15 nm and 2.5 eV for 0.25 nm. Inside the 4.40 eV well the wave number, with the Coulomb term left out, is about 6.6 nm⁻¹, more than half the distance from Γ to M in the Brillouin zone, so the effective-mass equation is not justified there. The wells illustrate the mechanism and are not calculated nitrogen potentials.

## How far the model can be trusted

**Dielectric anisotropy.** Let the permittivity be 9.7 in the basal plane and 10.0 along c. With $x_i=\sqrt{\varepsilon_i}\,y_i$, the equation $\sum_i\varepsilon_i\partial_i^2\phi=-4\pi\delta(\mathbf x)$ becomes an isotropic Poisson equation with source $-4\pi\delta(\mathbf y)/\sqrt{\varepsilon_1\varepsilon_2\varepsilon_3}$. Hence $\phi=(\sum_iw_ix_i^2)^{-1/2}$ with $w_i=\varepsilon_1\varepsilon_2\varepsilon_3/\varepsilon_i$. Replacing $R_F(a_i^2)/\varepsilon$ by $R_F(w_ia_i^2)$ and minimizing again changes the binding by 0.04 meV. This pair has the geometric mean $(9.7^2\times10.0)^{1/3}=9.80$, so the result shows only that the anisotropy as such is negligible. The mean value matters more, because $E_B\propto1/\varepsilon^2$. With 9.76 and 10.32, another pair in common use, the mean is 9.94 and the binding falls by 1.5 meV to 53.1 meV, which widens the gap to the hexagonal level from about 5 to about 7 meV.

**Phonons.** The polar coupling constant is

$$\alpha=\left(\frac1{6.6}-\frac1{9.8}\right)\sqrt{\frac{0.3858\times13\,606}{120}}=0.327.$$

With energy in phonon quanta $\hbar\omega$ and a free-electron energy $k^2$, the Fröhlich coupling gives the second-order shift

$$\Delta E=-\frac{\alpha}{\pi}\int_0^\infty dq\int_{-1}^{1}\frac{d\mu}{1+q^2-2kq\mu}
\simeq-\alpha\left(1+\frac{k^2}{6}\right).$$

The expansion uses $\int_0^\infty dq/(1+q^2)=\pi/2$ and $\int_0^\infty q^2dq/(1+q^2)^3=\pi/16$. The free energy becomes $k^2(1-\alpha/6)$, so the mass grows by $1/(1-\alpha/6)$ and the binding by about 3 meV. This is a size estimate, since the binding is 0.46 of the phonon energy and not small against it. Masses taken from cyclotron resonance already contain the effect. The masses used here are close to such measured values, so the 3 meV should not be added to the binding found above.

**The envelope picture.** The c-axis radius is 1.4 times the lattice period of roughly 1.0 nm, so the envelope is not slow on that scale. The binding is also 0.42 of the rough 130 meV spacing to the next band minimum. These ratios warn of corrections whose size has not been calculated here. Together with the roughness of the 60 meV level, they make the 5 meV difference too uncertain to serve as a measured central-cell shift. Agreement at the hexagonal site does not show that this shift is zero.

**A doped layer.** Consider $10^{17}$ nitrogen atoms per cm³, half on each site, without compensation, at 300 K. The mean spacing is 21.5 nm, and the Coulomb energy at that distance is 6.8 meV. At the electron density found below, the Debye length is 13.8 nm, and the Coulomb energy at that distance is about 11 meV. Concentration effects may therefore be as large as the difference just discussed, or larger. The ionization below holds the levels fixed at 60 and 120 meV.

For three valleys and two spins, the product of the three Gaussian momentum integrals contains $\sqrt{m_1m_2m_3}$. This is where the geometric mean mass $m_d=0.390\,m_0$ belongs:

$$N_c=6\left(\frac{2\pi m_dk_BT}{h^2}\right)^{3/2}=1.83\times10^{19}\ \text{cm}^{-3}.$$

An empty donor has statistical weight 1. The two spin states of an occupied one have total weight $2(n/N_c)e^{E_B/k_BT}$ for a nondegenerate electron gas. The ionized fraction is therefore

$$f=\frac{1}{1+2(n/N_c)e^{E_B/k_BT}}.$$

Neutrality gives $n=7.35\times10^{16}$ cm⁻³, so $n/N_c=0.0040$ and the gas is indeed nondegenerate. With $k_BT=25.85$ meV, $f$ is 92% on the hexagonal site and 55% on the cubic site, 74% on average. If both sites had the variational level of 54.6 meV, neutrality would read $f=1/(1+0.090f)$, which gives 92% for all donors. Changing only the levels, with the weight 2 kept, would thus overestimate the electron density by about a quarter in this example. The host-only model itself has no valley coupling, so its ground level is shared by three valleys and has weight 6. Then $f=1/(1+0.27f)$ gives 82%, and the overestimate is about 11%. In the calculation with levels at 60 and 120 meV, the excited valley-orbit states were left out, and both percentages depend on that. If the two upper valley-orbit states of each site are placed at the host level of 54.65 meV, for illustration, they add $4(n/N_c)e^{54.65\,\text{meV}/k_BT}$ to each denominator. The average ionization then falls from 74% to 68%, and the two overestimates grow to about 36% and 20%. The hydrogenic excited states were left out as well, and they are not negligible in this counting. An unscreened $n=2$ shell has 24 states near 14 meV, with a weight $24e^{13.7\,\text{meV}/k_BT}\approx41$ against 33 for the two valley-orbit states. Adding it on every donor lowers the average ionization to 63% and the host-only value from 82% to 73%, so the second overestimate becomes about 16%. Screening weakens these extended states, so all these percentages are illustrations of size and not predictions for a real layer.

The numerical output lists the inputs and the main results.

## Table of computed values

```
masses, basal / basal / c axis (m0): 0.58 0.31 0.33
relative permittivity, scalar: 9.8
harmonic mean mass: 0.3759 m0
geometric mean mass: 0.3900 m0
equal-radius envelope: 1.380 nm
equal-radius binding: 53.257 meV
optimal radius, basal heavy: 1.163 nm
optimal radius, basal light: 1.453 nm
optimal radius, c axis: 1.421 nm
mean inverse distance: 0.7437 1/nm
kinetic energy: 54.639 meV
potential energy: -109.277 meV
three-radius variational binding: 54.639 meV
three-radius variational binding: 0.05464 eV
diagonalized binding: 54.649 meV
smaller-basis binding: 54.649 meV
variational shortfall: 0.0101 meV
variational shortfall: 0.019 %
rough hexagonal nitrogen level: 60 meV
rough cubic nitrogen level: 120 meV
hexagonal minus variational: 5.4 meV
cubic minus variational: 65.4 meV
hexagonal / variational: 1.10
cubic / variational: 2.20
common mass factor needed for cubic level: 2.20
permittivity needed for cubic level: 6.61
equivalent isotropic mass: 0.3858 m0
model cell radius: 0.19 nm
model well depth, hexagonal: 1.29 eV
model well depth, cubic: 4.40 eV
tensor permittivity, basal / c axis: 9.7 10.0
variational binding, tensor permittivity: 54.674 meV
tensor minus scalar binding: 0.035 meV
rough high-frequency permittivity: 6.6
limit with high-frequency permittivity: 120.5 meV
rough optical phonon energy: 120 meV
electron-phonon coupling alpha: 0.327
weak-coupling phonon correction: 3.2 meV
binding / phonon energy: 0.46
rough c-axis lattice period: 1.0 nm
c-axis radius / period: 1.42
rough next-band spacing: 130 meV
binding / next-band spacing: 0.42
temperature: 300 K
thermal energy: 25.85 meV
total donor density: 1.00e+17 cm^-3
mean donor spacing: 21.5 nm
Coulomb energy at donor spacing: 6.8 meV
conduction-band effective density: 1.834e+19 cm^-3
free-electron density: 7.352e+16 cm^-3
electron density / band density: 0.0040
ionized hexagonal fraction: 92.4 %
ionized cubic fraction: 54.6 %
```
